# Why a straight inverse-square capacitance plot can misstate the built-in potential

## Question

I am analysing a model diode: a metal on n-type 4H silicon carbide, with 10 nm of silicon dioxide between them. The capacitance per area $C$ comes from a numerical solution of Poisson's equation at 300 K, for reverse bias $V_R$ from 0 to 2 V.

The plot of $1/C^2$ against $V_R$ is straight to better than one part in a million. Its slope returns the doping I put in, $2.0\times10^{17}\ \mathrm{cm^{-3}}$. I then extrapolate the line to zero, add $kT/q$ to the size of the voltage intercept, and read a built-in potential of 1.12 V. But I put in 1.00 V.

I expected a disturbing oxide to bend the plot or spoil the slope. If the line is straight and the doping is right, how can the built-in potential be wrong?

## Answer

Straightness and slope test how charge is added at the depletion edge as the bias changes. The intercept also depends on a constant contribution to $1/C$, and the oxide supplies one. To see why it causes no curvature, follow the voltage through both layers.

### Definitions and assumptions

I use SI equations and quote numbers in engineering units. The semiconductor has permittivity $\varepsilon_s$ and uniform net donor density $N$. The insulator has thickness $d$, permittivity $\varepsilon_i$ and capacitance per area $C_i=\varepsilon_i/d$. Write $V_T=kT/q$, with $q>0$.

Let $V_{bi}$ be the total potential drop across insulator and semiconductor at $V_R=0$. Assume for now that there is no interface charge, no inversion layer, negligible leakage and negligible series resistance.

Let $u(x)$ be minus the electrostatic potential, zero in the neutral bulk, with the interface at $x=0$. Its surface value $\psi_s=u(0)$ is the band bending, in volts, and is positive in depletion.

### Charge in the semiconductor

With ionized donors and Boltzmann electrons, Poisson's equation is

$$u''=\frac{qN}{\varepsilon_s}\left(1-e^{-u/V_T}\right).$$

Multiply by $u'$, so that the left side becomes $(u'^2/2)'$, and integrate from the interface to the bulk, where $u$ and $u'$ vanish:

$$-\frac{u'(0)^2}{2}=\frac{qN}{\varepsilon_s}\int_{\psi_s}^{0}\left(1-e^{-u/V_T}\right)du .$$

Gauss's law gives the positive semiconductor charge per area as $Q=-\varepsilon_s u'(0)$. Evaluating the integral,

$$Q^2=2q\varepsilon_sN\left[\psi_s-V_T+V_Te^{-\psi_s/V_T}\right].$$

The smallest band bending in your bias range is 0.52 V, about $20V_T$, so the exponential can be dropped:

$$\psi_s=V_T+\frac{Q^2}{2q\varepsilon_sN}.\tag{1}$$

### Adding the insulator

The insulator contains no charge, so its field is uniform and its voltage drop is $Q/C_i$. The two drops add:

$$V_R+V_{bi}=\psi_s+\frac{Q}{C_i}.\tag{2}$$

Since $C=dQ/dV_R$, differentiating (2) with respect to $Q$ and using (1) gives

$$\frac1C=\frac{dV_R}{dQ}=\frac{Q}{q\varepsilon_sN}+\frac1{C_i}.\tag{3}$$

Now square this and take a common factor out of the two terms that contain $Q$:

$$\frac1{C^2}=\frac1{C_i^2}+\frac{2}{q\varepsilon_sN}\left[\frac{Q}{C_i}+\frac{Q^2}{2q\varepsilon_sN}\right].$$

By (1), the second term in the bracket is $\psi_s-V_T$. By (2), the whole bracket is therefore $V_R+V_{bi}-V_T$, and

$$\boxed{\frac1{C^2}=\frac{2}{q\varepsilon_sN}\left(V_R+V_{bi}-V_T\right)+\frac1{C_i^2}}\tag{4}$$

This is why there is no curvature. The cross term produced by squaring is proportional to $Q/C_i$, the voltage dropped in the insulator. It restores the voltage missing from $\psi_s$, so the sum is linear in the applied bias.

Removing the series capacitance first has the opposite effect on the plot. The semiconductor part, $1/C_s=1/C-1/C_i$, satisfies

$$\frac1{C_s^2}=\frac1{C^2}-\frac{2}{CC_i}+\frac1{C_i^2}.$$

The middle term varies as the square root of a linear function of $V_R$. Thus $1/C_s^2$ is straight against $\psi_s$, but curved against $V_R$.

### The false intercept

Setting (4) to zero gives an intercept at $V_R=-V_{int}$, where

$$V_{int}=V_{bi}-V_T+V_0,\qquad V_0=\frac{q\varepsilon_sN}{2C_i^2}=\frac{q\varepsilon_sNd^2}{2\varepsilon_i^2}.\tag{5}$$

For relative permittivities 9.7 and 3.9, $C_i=345.3\ \mathrm{nF/cm^2}$, so $1/C_i^2=8.386\ \mathrm{cm^4/\mu F^2}$. Your plot rises from 79.18 to 224.52 in the same unit over 2 V. The slope is

$$\frac{224.52-79.18}{2}=72.67\ \mathrm{cm^4/(\mu F^2\,V)}.$$

Dividing the constant term by the slope gives the shift:

$$V_0=\frac{8.386}{72.67}=0.115\ \mathrm{V}.$$

The intercept is $V_{int}=79.18/72.67=1.090$ V. Adding $V_T=0.026$ V gives your 1.12 V, which is too high by $V_0$.

On the graph, the extrapolated line has height $1/C_i^2$, rather than zero, at $V_R=-(V_{bi}-V_T)$. This is a property of the extrapolation. The actual capacitance leaves the line near flat band, where the exponential dropped above matters.

### Why this curve cannot reveal the error

Equation (4) contains $V_{bi}$ and $V_0$ through their sum alone. A diode without an insulator, but with built-in potential $V_{bi}+V_0$, obeys the same equation. In the numerical solution, a bare diode with exactly this built-in potential (1.115 V when rounded) and your diode with 1.000 V plus oxide differ in capacitance by at most about $2\times10^{-9}$, relative to your diode, at eleven biases from 0 to 2 V. A better fit to this one curve cannot separate them.

The thickness dependence does show the effect. With $N$ and $V_{bi}$ held fixed, lines fitted to the numerical capacitances give:

| $d$ (nm) | $N$ from slope ($\mathrm{cm^{-3}}$) | $V_{int}$ (V) |
|---|---|---|
| 0 | $2.00\times10^{17}$ | 0.974 |
| 5 | $2.00\times10^{17}$ | 1.003 |
| 10 | $2.00\times10^{17}$ | 1.090 |
| 20 | $2.00\times10^{17}$ | 1.436 |

The shifts are 29, 115 and 462 mV, in agreement with $V_0\propto d^2$. At the same doping, (5) gives about 5 mV for a 2 nm layer. Since $V_0\propto N$ as well, a thin layer matters more on heavily doped material, provided that the assumptions still hold.

### The intercept is not the surface band bending either

At zero bias, (4) gives $1/C=\sqrt{2V_{int}/(q\varepsilon_sN)}$. The definition of $V_0$ gives $1/C_i=\sqrt{2V_0/(q\varepsilon_sN)}$. From (1), the remaining term in (3) is

$$\frac{Q}{q\varepsilon_sN}=\sqrt{\frac{2(\psi_s-V_T)}{q\varepsilon_sN}}.$$

Insert all three into (3) and cancel the common factor:

$$\sqrt{\psi_{s0}-V_T}=\sqrt{V_{int}}-\sqrt{V_0},\qquad
\psi_{s0}=V_T+\left(\sqrt{V_{int}}-\sqrt{V_0}\right)^2,$$

where $\psi_{s0}$ is the band bending at $V_R=0$. Here

$$\psi_{s0}=0.026+(1.044-0.340)^2=0.52\ \mathrm{V},$$

which agrees with the numerical solution. The other 0.48 V lies across the oxide. So the oxide takes nearly half of the built-in potential, while the straight-line reading of $V_{bi}$ is wrong by 12%. The intercept error does not measure the voltage across the insulator.

### What survives if the doping is graded

The slope result also holds for a varying donor density $N(x)$ in the depletion approximation, where the charge ends sharply at depth $w$. Moving that edge by $dw$ changes the charge and band bending by

$$dQ=qN(w)\,dw,\qquad d\psi_s=\frac{qN(w)w\,dw}{\varepsilon_s}.$$

Hence $d\psi_s/dQ=w/\varepsilon_s$, and

$$\frac1C=\frac{w+a}{\varepsilon_s},\qquad a=\frac{\varepsilon_s d}{\varepsilon_i}.\tag{6}$$

Using $dV_R=dQ/C$,

$$\frac{d(1/C^2)}{dV_R}=\frac2C\,\frac{d(1/C)}{dV_R}
=\frac2C\,\frac{dw}{\varepsilon_s}\,\frac{C}{qN(w)\,dw}
=\frac{2}{q\varepsilon_sN(w)}.$$

The local density is correct, but the usual depth reading $\varepsilon_s/C$ is too large by $a$, here 24.9 nm. The doping profile is displaced, not rescaled.

### How to correct the reading

Obtain $C_i$ independently, for example from a known insulator thickness and permittivity. Then use

$$V_{bi}=V_{int}+V_T-\frac{1/C_i^2}{\text{slope}}.\tag{7}$$

For your data, $1.090+0.026-0.115=1.00$ V. The semiconductor permittivity is not needed separately, because the slope already contains $\varepsilon_sN$. The insulator thickness matters more: since $V_0\propto d^2$, an 11 nm oxide has a shift 24 mV larger than a 10 nm one.

### When interface charge is present

Suppose the interface carries a fixed charge $\sigma$ per area. The metal must balance $Q+\sigma$, so the insulator drop becomes $(Q+\sigma)/C_i$. Equation (2) keeps its form if $V_{bi}$ is replaced by $V_{bi}-\sigma/C_i$. The slope is unchanged, but the intercept moves again.

For $\sigma=+10^{12}q\ \mathrm{cm^{-2}}$, the additional shift is $-0.464$ V. The intercept becomes 0.626 V, and the usual reading gives 0.65 V instead of 1.00 V. The total error has changed sign. Correction (7) would then recover $V_{bi}-\sigma/C_i$, so $\sigma$ must also be known.

Interface charge that follows the slow bias is different, because it does change the slope. Take a uniform density of states $D$ per area and energy, with interface charge $q^2D\psi_s$, and let the states be too slow for the capacitance test signal. Put $\alpha=q^2D/C_i$, with $D$ per joule. Then

$$V_R+V_{bi}=(1+\alpha)\psi_s+\frac{Q}{C_i},\qquad
dV_R=\frac{qN}{\varepsilon_s}\left[(1+\alpha)w+a\right]dw,$$

with $w=Q/(qN)$. The test signal still sees (6), so $d(1/C^2)=2(w+a)\,dw/\varepsilon_s^2$. Dividing,

$$\frac{d(1/C^2)}{dV_R}=\frac{2}{q\varepsilon_sN}\,
\frac{w+a}{(1+\alpha)w+a}.$$

For $D=10^{11}\ \mathrm{cm^{-2}eV^{-1}}$, $\alpha=0.046$. The fitted doping is 3.5% too high, yet the fitted line misses $1/C^2$ by less than 0.1% of its value at every bias point. A nearly straight plot therefore does not guarantee a correct slope either.

### How close is this to a real silicon carbide device?

With 10 nm of oxide, the structure is in practice a metal-oxide-semiconductor capacitor: the oxide blocks direct current in both directions. A conducting Schottky diode needs a much thinner layer, for which the shift at this doping is only a few millivolts. The material parameters are rough typical values, and $V_{bi}=1$ V is a round choice. Interface charge is the assumption I would question first: densities of $10^{11}$ to $10^{12}\ \mathrm{cm^{-2}}$ are a rough scale for oxidized silicon carbide, and the upper value moves the intercept by more than the oxide shift itself. Whether interface states follow the bias depends on their depth. With rough capture parameters, a state at the interface Fermi level takes about 0.3 s to emit an electron to the conduction band at zero bias, but about $10^{25}$ s at 2 V. The 3.5% doping error is thus the result for complete following, not a prediction for a room-temperature sweep.

Nitrogen donors may also be incompletely ionized in the bulk. If a fraction $x$ is ionized there, the bulk electron density is $xN$. With $r=(1-x)/x$ and $y=e^{-u/V_T}$, the ionized fraction at bending $u$ is $1/(1+ry)$. The offset $V_T$ in (1) is then replaced by the integrated charge deficit,

$$\int_0^\infty\left[\frac{ry}{1+ry}+xy\right]du
=V_T[\ln(1+r)+x]=V_T(x-\ln x).$$

This assumes a single donor level; nitrogen occupies two lattice sites in 4H silicon carbide, so the figures that follow give only the scale. For a rough level of 0.10 eV with degeneracy factor 2, $x=0.60$, and the offset rises from 25.9 to 28.8 mV. With $V_{bi}$ held fixed, this moves the intercept by 3 mV and leaves the slope alone. Degeneracy multiplies the electron part of the thermal offset by about $1+N/(2^{5/2}N_c)$ for full ionization, where $N_c\approx1.7\times10^{19}\ \mathrm{cm^{-3}}$ is the effective density of states of the conduction band. This is a change of about 0.2%. The permittivity of 4H silicon carbide depends on direction, and the value along the field is the one needed; along the c axis it is nearer 10. Taking the semiconductor's relative permittivity as 10.0 instead of 9.7 would lower the inferred doping by 3%.

At 2 V the band bending is 2.04 V, below the estimated onset of strong inversion at 3.02 V, where the surface hole density would equal $N$. It is above the onset of weak inversion at 1.51 V, but the equilibrium hole density at the surface is only about $3\times10^{-17}N$. The fields are 0.96 MV/cm in the oxide and 0.39 MV/cm in the semiconductor, below rough breakdown scales of 10 and 3 MV/cm. For a defect-free oxide with a 3.5 eV barrier, the tunnelling factor is about $e^{-115}$. Leakage through defects and series resistance are not included in these estimates and need separate checks on a device. The estimates use a band gap of 3.26 eV, band densities of states of $1.7\times10^{19}$ (conduction) and $2.5\times10^{19}\ \mathrm{cm^{-3}}$ (valence), a capture cross-section of $10^{-15}\ \mathrm{cm^2}$, a thermal velocity of $10^7$ cm/s and an oxide tunnelling mass of 0.42 electron masses. The degeneracy correction to the thermal offset is half the correction to the ratio of diffusion coefficient to mobility, which is 0.42% here.

## Calculated quantities

```
T = 300 K, kT/q = 25.85 mV
N = 2.00e+17 cm^-3, V_bi = 1.000 V
relative permittivities: semi 9.7, insulator 3.9
bias range: 0.0 to 2.0 V, 11 points
d (nm) | N from slope (cm^-3) | intercept, formula (V)
   0 | 2.0000e+17 | 0.9741, 0.9741
   5 | 2.0000e+17 | 1.0030, 1.0030
  10 | 2.0000e+17 | 1.0895, 1.0895
  20 | 2.0000e+17 | 1.4358, 1.4357
example d = 10 nm: C_i = 345.3 nF/cm^2
equivalent semiconductor thickness a = 24.87 nm
C at 0 V = 112.38 nF/cm^2
C at 2 V = 66.74 nF/cm^2
1/C^2 at 0 V = 79.18 cm^4/uF^2
1/C^2 at 2 V = 224.52 cm^4/uF^2
slope = 72.672 cm^4/(uF^2 V)
worst misfit of straight line = 0.00006 %
intercept shift V_0 = 115.4 mV
naive V_bi (intercept + kT/q) = 1.1154 V
corrected V_bi = 1.0000 V
line height at -(V_bi-kT/q) = 8.386 cm^4/uF^2
1/C_i^2 = 8.386 cm^4/uF^2
surface bending at 0 V: 0.5216 V, formula 0.5216 V
bare twin: V_bi = 1.1154 V, max C diff = 1.5e-09
graded doping: max density error = 0.0000 %
graded doping: apparent depth excess = 24.87 nm
fixed charge +1e+12 q/cm^2:
  N = 2.0000e+17 cm^-3, intercept = 0.6256 V
  charge shift = -464.0 mV
following states 1e+11 /(cm^2 eV): alpha = 0.0464
  local slope factor at 1.0 V = 0.9659
  N error = 3.51 %, intercept = 1.1044 V
  worst misfit of straight line = 0.0851 %
  state depth at 0 V = 0.64 eV, log10(emission s) = -0.5
  state depth at 2 V = 2.15 eV, log10(emission s) = 24.9
donor level 0.10 eV: bulk ionized fraction = 0.598
  thermal offset = 28.76 mV, intercept = 1.0866 V
degeneracy correction to kT/q = 0.42 %
N change if semi permittivity is 10.0: -3.0 %
V_0 change for 1 nm more insulator = 24.2 mV
surface bending at 2 V = 2.037 V, inversion onset = 3.02 V
fields at 2 V: insulator 0.96, semi 0.39 MV/cm
tunnelling exponent, 3.5 eV barrier = 115
```
